# Does an ultrawide band gap make donors deep in Ga2O3?

## Question

Beta-Ga$_2$O$_3$ has a band gap of about 4.8 eV. I expected its donor levels to lie far below the conduction band, since everything else about the electronic structure is stretched to a larger energy scale. A donor half an electronvolt deep would hardly ionize at room temperature, yet the material is used for n-type power devices. Does a wide gap make donors deep? If not, what sets the binding energy, and how far can a simple estimate be trusted?

## Answer

The gap is the energy needed to lift an electron out of the valence band. A donor brings its own extra electron, and ionizing it means moving that electron from a bound orbit to the conduction edge. The gap does not appear in that energy balance. What appears is the attraction of a screened positive charge and the kinetic energy of a conduction electron.

### The hydrogenic donor

Assume one isotropic, parabolic conduction minimum of mass $m=m_r m_0$, a static relative permittivity $\varepsilon_s$, and an orbit much wider than the crystal's atomic spacing. The slowly varying envelope $F$ of the electron wave then obeys

$$-\frac{\hbar^2}{2m}\nabla^2F-\frac{C}{r}F=-E_dF,\qquad C=\frac{e^2}{4\pi\varepsilon_0\varepsilon_s},$$

where energies are measured from the conduction edge and $E_d>0$ is the binding energy. Try $F\propto e^{-r/a}$. Since $\nabla^2F=F''+2F'/r=(1/a^2-2/(ar))F$, the equation becomes

$$-\frac{\hbar^2}{2ma^2}+\frac{1}{r}\left(\frac{\hbar^2}{ma}-C\right)=-E_d .$$

This must hold at every $r$, so the bracket vanishes: $a=\hbar^2/(mC)$. The constant terms give $E_d=\hbar^2/(2ma^2)$. The function has no node, so it is the ground state. In terms of hydrogen's $a_0$ and $\mathrm{Ry}=\hbar^2/(2m_0a_0^2)$,

$$a=a_0\frac{\varepsilon_s}{m_r},\qquad E_d=\mathrm{Ry}\,\frac{m_r}{\varepsilon_s^2}.$$

Take rough typical values for beta-Ga$_2$O$_3$, $m_r=0.28$ and $\varepsilon_s=10$:

$$E_d=\frac{13.6057\times0.28}{100}\ \text{eV}=38.1\ \text{meV},\qquad a=\frac{0.052918\times10}{0.28}\ \text{nm}=1.89\ \text{nm}.$$

Numerical diagonalization of the radial equation also gives 38.1 meV. This is 0.8% of the gap.

### Where the gap enters indirectly

The gap does influence the mass. Let $t=\hbar^2k^2/2m_0$, and couple one valence and one conduction state by a matrix element $\sqrt{E_Pt}$, linear in $k$:

$$\begin{pmatrix}E_g+t&\sqrt{E_Pt}\\ \sqrt{E_Pt}&t\end{pmatrix}.$$

The upper eigenvalue, expanded for small $t$, is

$$t+\frac{E_g}{2}+\frac12\sqrt{E_g^2+4E_Pt}
= E_g+t\left(1+\frac{E_P}{E_g}\right)-\frac{E_P^2t^2}{E_g^3}+\dots$$

The linear term gives $m_0/m=1+E_P/E_g$. Our mass and gap require $E_P=4.8(1/0.28-1)=12.34$ eV. Inserting this mass into the donor formula gives

$$E_d=\frac{\mathrm{Ry}}{\varepsilon_s^2}\,\frac{E_g}{E_g+E_P}.$$

With $E_P$ and $\varepsilon_s$ held fixed, halving the gap to 2.4 eV gives 22 meV, and doubling it to 9.6 eV gives 60 meV. Even an infinite gap gives only 136 meV, because the mass in this model cannot exceed $m_0$. So a wider gap does bind the donor more strongly here, but $E_d/E_g=\mathrm{Ry}/[\varepsilon_s^2(E_g+E_P)]$ falls. In real materials $\varepsilon_s$ and $E_P$ change too, so this is a controlled comparison and not a law across materials.

The quadratic term measures the departure from a parabolic band. With $T=t/m_r$ the band kinetic energy, it equals $-(1-m_r)^2T^2/E_g$, so its size is at most $\langle T^2\rangle/E_g$. The envelope equation says $TF=E_d(2a/r-1)F$, because $C=2aE_d$. For this orbit $\langle1/r\rangle=1/a$ and $\langle1/r^2\rangle=2/a^2$, hence

$$\langle T^2\rangle=E_d^2(4\times2-4+1)=5E_d^2,\qquad \frac{5E_d^2}{E_g}=1.5\ \text{meV}.$$

Other band-mixing terms can be of similar order, so this is a size and not a correction to add. At fixed $E_d$ it shrinks as the gap grows.

### Is the static permittivity the right one?

This is the more serious question. Part of $\varepsilon_s$ comes from moving ions. If the ions did not respond at all, the high-frequency value $\varepsilon_\infty\approx3.6$ would apply, and the binding would be $38.1\times(10/3.6)^2=294$ meV. The ions respond at a phonon energy $\hbar\omega$, for which I take one effective value of 44 meV. That is close to $E_d$, so the ions do not simply follow the electron.

Use $a$ as the unit of length and $E_d$ as the unit of energy. The hydrogenic problem is then $H_0=-\nabla^2-2/r$ with energy $-1$. Define

$$w=\frac{\hbar\omega}{E_d}=1.155,\qquad \eta=\frac{\varepsilon_s}{\varepsilon_\infty}-1=1.78 .$$

With electronic screening alone the attraction is $-2(1+\eta)/r$. Represent the lattice by oscillators coupled linearly to the electron at $\mathbf r$ and, with opposite sign, to the donor at the origin:

$$H=-\nabla^2-\frac{2(1+\eta)}{r}+\sum_k w\,b_k^\dagger b_k+\sum_k\left[V_kb_k(e^{i\mathbf k\cdot\mathbf r}-1)+\text{h.c.}\right].$$

Substitute $b_k=B_k+V_k^*/w$, which shifts each oscillator to its equilibrium in the donor's field. The terms linear in $B_k$ from $w\,b_k^\dagger b_k$ cancel the donor coupling. The electron coupling produces the extra potential $\sum_k 2|V_k|^2\cos(\mathbf k\cdot\mathbf r)/w$, and a constant remains that is the same with or without a bound electron. Static screening requires the extra potential to be $+2\eta/r$, so that the total is $-2/r$. This fixes the coupling:

$$\sum_k|V_k|^2e^{i\mathbf k\cdot\mathbf s}=\frac{w\eta}{s}.$$

The hydrogenic model with $\varepsilon_s$ is therefore the starting point. What it omits is the electron's own coupling $V_kB_ke^{i\mathbf k\cdot\mathbf r}+\text{h.c.}$ In second order, with one phonon in the intermediate state, this lowers the bound level $\psi$ by

$$\sum_k|V_k|^2\langle\psi|e^{i\mathbf k\cdot\mathbf r}\frac{1}{H_0+1+w}e^{-i\mathbf k\cdot\mathbf r}|\psi\rangle=w\eta S,\qquad
S=\iint\frac{\psi(\mathbf r)G(\mathbf r,\mathbf r')\psi(\mathbf r')}{|\mathbf r-\mathbf r'|}\,d^3r\,d^3r',$$

where $G$ is the kernel of $(H_0+1+w)^{-1}$. A free electron at rest is lowered as well. Its kernel is $e^{-\sqrt w s}/(4\pi s)$, so its shift is $w\eta\int_0^\infty e^{-\sqrt ws}ds=\eta\sqrt w$. The binding changes by the difference:

$$\frac{\Delta E_d}{E_d}=\eta\,(wS-\sqrt w).$$

To evaluate $S$, expand $G$ and $1/|\mathbf r-\mathbf r'|$ in spherical harmonics. The angular factors reduce to one for each $l$, leaving

$$S=\sum_l\iint u(r)\,g_l(r,r')\,u(r')\frac{r_<^l}{r_>^{l+1}}\,dr\,dr',\qquad u=2re^{-r},$$

where $r_<$ and $r_>$ are the smaller and larger radius, and $g_l$ inverts $-d^2/dr^2+l(l+1)/r^2-2/r+1+w$. Numerical summation gives $\Delta E_d=10.6$ meV, and so a binding of about 49 meV.

The limit of fast ions, $w\gg1$, can be done by hand. Moving the exponentials through the resolvent, with $\mathbf p=-i\nabla$, turns it into $(w+k^2-2\mathbf k\cdot\mathbf p+H_0+1)^{-1}$. To leading order drop $H_0+1$, which gives zero on $\psi$, and write $D=w+k^2$. The average over directions, with $\langle p^2\rangle=1$, is $1/D+4k^2/(3D^3)$. The coupling has Fourier transform $4\pi w\eta/k^2$, so the sum over $\mathbf k$ becomes $(2w\eta/\pi)\int_0^\infty dk$. Using $\int dk/D=\pi/(2\sqrt w)$ and its derivatives with respect to $w$,

$$\int_0^\infty\frac{k^2}{D^3}dk=\int_0^\infty\frac{dk}{D^2}-w\int_0^\infty\frac{dk}{D^3}=\left(\frac{\pi}{4}-\frac{3\pi}{16}\right)w^{-3/2}=\frac{\pi}{16}w^{-3/2}.$$

The first term reproduces the free shift $\eta\sqrt w$. The second gives

$$\frac{\Delta E_d}{E_d}\to\frac{2w\eta}{\pi}\cdot\frac43\cdot\frac{\pi}{16w^{3/2}}=\frac{\alpha}{6},\qquad\alpha=\frac{\eta}{\sqrt w}.$$

Physically, the electron drags a lattice distortion and becomes heavier by the fraction $\alpha/6$. The numerical sum at $w=30$ gives $\Delta E_d/(\alpha E_d)=0.167$, in agreement with $1/6$.

For our parameters $\alpha=1.65$. The limit $\alpha E_d/6=10.5$ meV is already close to the summed 10.6 meV although $w$ is only 1.155, so the extra binding is almost entirely the heavier dressed mass. Since $\alpha$ is not small, 10.6 meV is an estimate whose higher-order error I have not computed. Changing the effective phonon energy to 30 or 80 meV, with both permittivities fixed, gives 12.6 or 7.9 meV. The calculation treats 0.28 as the mass without lattice dressing; a mass that already includes it would count part of the effect twice.

### What can make a donor deep

Near the impurity core the potential is not $-C/r$. The probability of finding the electron within $r_c$ is, with $x=r_c/a$,

$$P=4\int_0^x y^2e^{-2y}dy=1-e^{-2x}(1+2x+2x^2).$$

For $r_c=0.2$ nm this is 0.135%. An additional well 1 eV deep in that sphere should therefore add about 1.35 meV in first order; diagonalization gives 1.6 meV. For 3 eV, first order gives about 4 meV but diagonalization gives 7.8 meV. The growth is faster than linear because the well pulls the wave function inward. A sufficiently strong core potential, or a local rearrangement of atoms around the impurity, can produce a compact deep state. The envelope model then fails, whatever the gap.

### What 38 meV means in a device

Consider $N_d=10^{17}$ cm$^{-3}$ donors at 300 K without compensating acceptors. Let $\mu$ be the Fermi level measured from the conduction edge. For a dilute electron gas $n=N_ce^{\mu/kT}$, with

$$N_c=2\int\frac{d^3k}{(2\pi)^3}e^{-\hbar^2k^2/2mkT}=2\left(\frac{mkT}{2\pi\hbar^2}\right)^{3/2}=3.72\times10^{18}\ \text{cm}^{-3}.$$

A neutral donor has two spin states, so the ratio of ionized to neutral donors is $\tfrac12e^{-(\mu+E_d)/kT}$. Neutrality makes the ionized number equal to $n$. Multiplying that ratio by $n$ removes $\mu$:

$$\frac{n^2}{N_d-n}=\frac{N_c}{2}e^{-E_d/kT}=1.86\times10^{18}\,e^{-38.1/25.85}\approx4.3\times10^{17}\ \text{cm}^{-3}.$$

The solution is $n/N_d=84\%$, and full Fermi statistics lower it by only about 0.1 percentage point. An isolated donor's $n=2$ orbits, bound by $E_d/4$, can also hold electrons: they would multiply the neutral weight by $1+4e^{-3E_d/4kT}$ and reduce the ionized fraction to 72%. At this density that correction is only indicative. The mean radii of these orbits, $5a$ to $6a$, are about half the donor spacing, and the free electrons screen the attraction over a length $\sqrt{\varepsilon_0\varepsilon_s kT/(e^2n)}\approx13$ nm, which weakens the $n=2$ levels strongly and the ground level too. Screening raises the ionized fraction. The larger binding of 49 meV found above would lower the ground-level result to 78% if $N_c$ kept the bare mass. The lattice dressing that deepens the level also makes the free electrons heavier, and a mass larger by $\alpha/6$ multiplies $N_c$ by about 1.44 and returns the result to about 83%. Both dressings are zero-temperature estimates. The safe conclusion is that most donors are ionized, not a precise percentage. With the ground level alone, the fraction rises to 95% at 500 K. A hypothetical donor 0.5 eV deep, at the same density and 300 K, would be only 0.03% ionized.

These fractions belong to low-field regions. In a field $\mathcal E$ the potential on the downhill side is $-C/z-e\mathcal Ez$. Its maximum lies at $z=\sqrt{C/e\mathcal E}$ and has the value $-2\sqrt{Ce\mathcal E}$. Setting this equal to $-E_d$, with $C=2aE_d$, gives

$$\mathcal E=\frac{E_d}{8ea}=0.025\ \text{MV/cm}.$$

Above this field the barrier lies below the unperturbed level, and tunnelling can free the electron earlier. A device field of 1 MV/cm is 40 times larger, so the isolated bound orbit has no meaning there.

The isolated-donor picture also fails at high doping. The rough Mott criterion $N^{1/3}a\approx0.25$, a donor spacing of about four orbit radii, puts the limit near $2\times10^{18}$ cm$^{-3}$.

### How close this is to real Ga$_2$O$_3$

Silicon is used as a shallow donor in beta-Ga$_2$O$_3$, with reported activation energies of roughly a few tens of meV, the scale found here. The real crystal is anisotropic and has many polar phonons. Masses of 0.26 to 0.30 move the hydrogenic value from 35 to 41 meV. Permittivity matters more, since it enters squared: 9 gives 47 meV and 12 gives 26 meV. Lattice coupling adds about 10 meV in the estimate above. So 38 meV is the hydrogenic value for the stated parameters, not a prediction to the last meV, but none of these corrections brings the donor near half an electronvolt.

## Values computed for the example and the checks

```
band mass / free mass: 0.28
static permittivity: 10
high-frequency permittivity: 3.6
gap: 4.8 eV
hydrogen Rydberg energy: 13.6057 eV
hydrogen Bohr radius: 0.052918 nm
donor binding, formula: 38.1 meV
donor binding, grid: 38.1 meV
donor radius: 1.89 nm
binding / gap: 0.794 %
two-band energy E_P: 12.34 eV
mass ratio at gap 2.4 eV: 0.1628
binding at gap 2.4 eV: 22.15 meV
mass ratio at gap 9.6 eV: 0.4375
binding at gap 9.6 eV: 59.52 meV
binding limit, free mass: 136.1 meV
nonparabolic size: 1.51 meV
binding with eps_inf only: 294 meV
effective phonon energy: 44 meV
phonon energy / binding: 1.155
polar coupling alpha: 1.65
lattice factor at w=30: 0.167
extra binding, 30 meV phonon: 12.6 meV
extra binding, 44 meV phonon: 10.6 meV
extra binding, 80 meV phonon: 7.91 meV
binding with 44 meV phonon: 48.7 meV
core radius: 0.2 nm
probability in core: 0.135 %
shift, 1 eV core well: 1.61 meV
shift, 3 eV core well: 7.79 meV
binding at mass 0.26: 35.37 meV
binding at mass 0.30: 40.82 meV
binding at permittivity 9: 47.03 meV
binding at permittivity 12: 26.46 meV
donor density: 1e+17 cm^-3
temperature: 300 K
thermal energy: 25.85 meV
conduction density N_c: 3.72e+18 cm^-3
ionized fraction: 83.6 %
same, full Fermi statistics: 83.5 %
same, with n=2 donor states: 71.8 %
ionized if binding were 0.5 eV: 0.0272 %
ionized fraction at 500 K: 94.6 %
saddle field: 0.0252 MV/cm
1 MV/cm / saddle field: 39.7
Mott density estimate: 2.3e+18 cm^-3
```
